# Optimal two-point extrapolation of the diffusion Monte Carlo time-step error, part 1

(Sections cited here and not found follow in the second part.)

## A.1 Two runs with time steps in ratio 1 to 4

Take two independent diffusion Monte Carlo (DMC) runs with time steps \(\tau_1=\tau_2/4\) and \(\tau_2\). Suppose that the mean energy is a straight line, \(E(\tau)=E_0+\kappa\tau\), and that a run of \(T_i\) walker-steps at time step \(\tau_i\) has variance \(\sigma_i^2=C/(\tau_iT_i)\) with one constant \(C\). A walker-step is one move of one walker, so a run of \(N\) steps with \(W\) walkers has \(T=NW\). The line through the measured energies \(E_1\) and \(E_2\) meets \(\tau=0\) at
\[
\hat E_0=\tfrac43E_1-\tfrac13E_2 ,
\]
because \(\tfrac43-\tfrac13=1\) keeps \(E_0\) and \(\tfrac43\cdot\tfrac{\tau_2}{4}-\tfrac13\tau_2=0\) removes \(\kappa\). Independent runs add in variance with squared weights, and \(\sigma_1^2=4C/(\tau_2T_1)\), so
\[
\operatorname{Var}\hat E_0=\frac{16}{9}\,\frac{4C}{\tau_2T_1}+\frac19\,\frac{C}{\tau_2T_2}=\frac{C}{9\tau_2}\left[\frac{64}{T_1}+\frac{1}{T_2}\right].
\]
With \(T_2=T-T_1\), the derivative of the bracket with respect to \(T_1\) is \(-64/T_1^2+1/T_2^2\), which vanishes at \(T_1=8T_2\). The bracket is convex in \(T_1\), so this is the minimum. There \(T_1=8T/9\) and \(T_2=T/9\), the bracket is \((72+9)/T\), and the variance is \(9C/(\tau_2T)\). Equal effort gives the bracket \((128+2)/T\) and the variance \((130/9)\,C/(\tau_2T)=14.444\,C/(\tau_2T)\), so it needs 1.605 times the effort for the same error bar.

The larger share goes to the smaller time step. A factor 4 in the ratio comes from its four times larger weight, and a factor \(\sqrt4=2\) from its steps being more strongly correlated.

The full result rests on three assumptions. Atomic units are used in the algebra, so \(\tau\) is an inverse energy and \(C\) is an energy.

- (A) \(E(\tau)=E_0+\kappa\tau\) for \(0<\tau\le\tau_{\max}\), with \(\kappa\) unknown.
- (B) Runs are independent, the computer time per walker-step does not depend on \(\tau\), equilibration costs nothing, and \(\sum_iT_i=T\) is fixed.
- (C) \(\sigma_i^2=C/(\tau_iT_i)\) with \(C\) independent of \(\tau\).

Under (A) to (C), the linear estimate of \(E_0\) that is unbiased for every \(\kappa\) and has the least variance uses \(\tau_2=\tau_{\max}\), \(\tau_1=\tau_{\max}/4\), \(T_1:T_2=8:1\), and its variance is \(9C/(\tau_{\max}T)\).

## A.2 The variance law (C)

A stationary series with variance \(\sigma^2\) and correlation \(\rho^{|n|}\) between values \(n\) steps apart shows the origin of the law. For a long series of \(N\) values the mean has variance \((\sigma^2/N)\sum_{n=-\infty}^{\infty}\rho^{|n|}=(\sigma^2/N)(1+\rho)/(1-\rho)\). If correlations decay in imaginary time with a fixed constant \(t_c\), then \(\rho=e^{-\tau/t_c}\) and the factor is \(\coth(\tau/2t_c)\). It tends to \(2t_c/\tau\) for \(\tau\ll t_c\), which is (C), and to 1 for \(\tau\gg t_c\), where (C) fails. What reduces the error is the imaginary time \(N\tau\) covered, while what is paid for is \(N\). For branching DMC the constant can be derived.

**The algorithm.** Let \(H=-\tfrac12\nabla^2+U\) have a nondegenerate normalised ground state \(\phi_0\) with energy \(E_0\) and a gap above it. Let \(\psi>0\) be the trial function, with drift \(\mathbf v=\nabla\psi/\psi\) and local energy \(E_L=H\psi/\psi\). One step moves a walker by \(\mathbf R'=\mathbf R+\tau\mathbf v(\mathbf R)+\sqrt\tau\,\boldsymbol\eta\), with \(\boldsymbol\eta\) standard normal and transition density \(P(\mathbf R\to\mathbf R')\), and replaces it by \(m=\lfloor G+\xi\rfloor\) copies, where \(\xi\) is uniform on \([0,1)\) and
\[
G(\mathbf R,\mathbf R')=\exp\left[-\tau\left(\tfrac12E_L(\mathbf R)+\tfrac12E_L(\mathbf R')-E_T\right)\right].
\]
There is no accept/reject step. Write \(G=j+\{G\}\) with \(j\) an integer and \(0\le\{G\}<1\). Then \(m=j+1\) with probability \(\{G\}\) and \(m=j\) otherwise, so the mean of \(m\) is \(G\), its variance is \(r(G)=\{G\}(1-\{G\})\), and its mean square is \(G^2+r\).

Define the operator \((K\varphi)(\mathbf R)=\int P\,G\,\varphi(\mathbf R')\,d\mathbf R'\) on functions \(\varphi\), and choose \(E_T\) so that its largest eigenvalue is 1. The corresponding left eigenfunction \(f\), normalised to unit integral, is the stationary walker density. With \(f(\varphi)=\int f\varphi\,d\mathbf R\) it satisfies \(f(K\varphi)=f(\varphi)\), and \(E(\tau)=f(E_L)\). Let \(S_n(\varphi)\) be the sum of \(\varphi\) over the walkers present after step \(n\). The energy is measured after branching:
\[
\hat E=\frac{\sum_{n=1}^NS_n(E_L)}{\sum_{n=1}^NS_n(1)},\qquad
\hat E-E(\tau)=\frac{\sum_nS_n(h)}{\sum_nS_n(1)},\qquad h=E_L-E(\tau).
\]

**Removing the serial correlation.** Since \(f(h)=0\) and the other eigenvalues of \(K\) are below 1 in modulus, \(K^nh\) decays geometrically and \(g=\sum_{n\ge0}K^nh\) exists. It obeys \(g-Kg=h\) and \(f(g)=0\). Inserting \(h=g-Kg\) and shifting the index of the second sum by one gives the exact identity
\[
\sum_{n=1}^NS_n(h)=\sum_{n=1}^NM_n+S_0(Kg)-S_N(Kg),\qquad M_n=S_n(g)-S_{n-1}(Kg). \tag{1}
\]
A walker at \(\mathbf R\) before step \(n\) contributes \(m\,g(\mathbf R')-(Kg)(\mathbf R)\) to \(M_n\). Averaging over \(\xi\) turns \(m\) into \(G\), and averaging over the move turns \(Gg(\mathbf R')\) into \((Kg)(\mathbf R)\), so the contribution has zero mean whatever happened earlier. Hence \(M_n\) is uncorrelated with every earlier \(M_{n'}\). Given their positions, walkers move and branch independently, so their conditional variances add. To leading order in \(1/W\) the walker density is \(Wf\), and \(\operatorname{Var}M_n=WV\) with
\[
V(\tau)=\int f(\mathbf R)\left[\int P\,(G^2+r)\,g(\mathbf R')^2\,d\mathbf R'-(Kg)(\mathbf R)^2\right]d\mathbf R. \tag{2}
\]
The end terms of (1) do not grow with \(N\) and are dropped for long runs. With the population held near \(W\) by the control described below, the denominator is \(NW=T\) to leading order. Therefore \(\operatorname{Var}\hat E=NWV/(NW)^2=V/T\).

Population control multiplies every \(G\) in step \(n\) by a common factor \(c_n\) that depends on the current population. The conditional mean of \(S_n(g)\) becomes \(c_nS_{n-1}(Kg)\), which adds \((c_n-1)S_{n-1}(Kg)\) to each term of (1). Here \(c_n-1\) fluctuates as \(W^{-1/2}\), and \(S_{n-1}(Kg)\) is of order \(W^{1/2}\) and not \(W\), because \(f(Kg)=f(g)=0\). The product is of order \(W^0\), against \(W^{1/2}\) for \(M_n\). It leaves \(V\) unchanged at leading order, and its mean, divided by \(W\), is a bias of order \(1/W\). This is also why \(f(g)=0\) is the right way to fix the solution of \(g-Kg=h\), which is otherwise free up to a multiple of the right eigenfunction of \(K\).

**Small time step.** Expanding \(\varphi(\mathbf R')\) to second order in the displacement, whose mean is \(\tau\mathbf v\) and whose covariance is \(\tau\) times the unit matrix, and \(G\) to first order, gives
\[
K\varphi=\varphi+\tau\left[\tfrac12\nabla^2\varphi+\mathbf v\cdot\nabla\varphi-(E_L-E_T)\varphi\right]+O(\tau^2).
\]
The product rule gives \(H(\psi\varphi)=\varphi H\psi-\nabla\psi\cdot\nabla\varphi-\tfrac12\psi\nabla^2\varphi=\psi\left[E_L\varphi-\mathbf v\cdot\nabla\varphi-\tfrac12\nabla^2\varphi\right]\), so
\[
(1-K)\varphi=\tau\,\psi^{-1}(H-E_T)(\psi\varphi)+O(\tau^2).
\]
Multiplying by \(\psi\phi_0\) and integrating, with \(H\) moved onto \(\phi_0\), gives \(\tau(E_0-E_T)\int\phi_0\psi\varphi\). Thus at leading order \(E_T=E_0\) and \(f=\psi\phi_0/\Omega\) with \(\Omega=\langle\phi_0|\psi\rangle\), and \(f(E_L)=\langle\phi_0|H|\psi\rangle/\Omega=E_0\). Setting \(g=u/\tau\) in \((1-K)g=h\) yields
\[
(H-E_0)(\psi u)=\psi\,(E_L-E_0)=(H-E_0)\psi .
\]
The null space of \(H-E_0\) is spanned by \(\phi_0\), so \(\psi u=\psi-\beta\phi_0\). The condition \(f(u)=0\) reads \(1-\beta\int\phi_0^2/\Omega=0\), so \(\beta=\Omega\) and
\[
u=1-\Omega\,\phi_0/\psi . \tag{3}
\]
The bracket in (2) is the variance of \(Gg(\mathbf R')\) over the move plus the mean of \(r\,g(\mathbf R')^2\). In the first part, \(g(\mathbf R')=[u(\mathbf R)+\sqrt\tau\,\boldsymbol\eta\cdot\nabla u+O(\tau)]/\tau\) fluctuates as \(\tau^{-1/2}\). The weight fluctuates through \(\tau E_L(\mathbf R')/2\) as \(\tau^{3/2}\), which after multiplication by \(g\sim\tau^{-1}\) is only \(\tau^{1/2}\). The variance is \(|\nabla u|^2/\tau\) at leading order. In the second part \(G=1-\tau(E_L-E_0)+\dots\). For \(G<1\), \(\{G\}=G\) and \(r=G(1-G)\); for \(1<G<2\), \(\{G\}=G-1\) and \(r=(G-1)(2-G)\). Both give \(r\simeq|G-1|\simeq\tau|E_L-E_0|\), and the term is \(|E_L-E_0|u^2/\tau\). Hence
\[
\tau V(\tau)\to C=f\!\left(|\nabla u|^2\right)+f\!\left(|E_L-E_0|\,u^2\right)\qquad(\tau\to0). \tag{4}
\]
This is (C), at leading order in \(\tau\) and in \(1/W\), provided both averages are finite. The first term is noise from the moves and the second is noise from branching; both vanish when \(\psi\propto\phi_0\). The second term belongs to this branching rule. Another rule can change \(C\), and the optimum is unaffected as long as \(\tau V\) tends to a finite constant. Not every rule ensures this: if the number of copies were drawn from a Poisson distribution with mean \(G\), then \(r=G\simeq1\), and \(\tau V\) would grow as \(f(u^2)/\tau\). The end terms of (1) have variance of order \(Wf(u^2)/\tau^2\) against \(NWC/\tau\) for the sum, so a long run means \(N\tau\gg f(u^2)/C\). The expansion assumes smooth \(\mathbf v\) and \(E_L\). It is not uniform near a node, where \(\mathbf v\) diverges, or near a cusp, where \(\mathbf v\) is discontinuous even if \(\psi\) satisfies the cusp condition. For such trial functions, as for moves with accept/reject, (A) and (C) have to be established from data.

## A.3 Optimum over two time steps

Let \(\tau_1<\tau_2\le\tau_{\max}\) and \(x=\tau_1/\tau_2\). The estimate \(\hat E_0=w_1E_1+w_2E_2\) has mean \((w_1+w_2)E_0+\kappa(w_1\tau_1+w_2\tau_2)\). It is unbiased for all \(E_0\) and \(\kappa\) only if \(w_1+w_2=1\) and \(w_1x+w_2=0\). Subtracting the second condition from the first gives \(w_1(1-x)=1\), so
\[
w_1=\frac1{1-x},\qquad w_2=-\frac{x}{1-x}. \tag{5}
\]
With two points these are also the weights of any least-squares line, since the line passes through both. The variance is
\[
\operatorname{Var}\hat E_0=C\left[\frac{a_1^2}{T_1}+\frac{a_2^2}{T_2}\right],\qquad a_i=\frac{|w_i|}{\sqrt{\tau_i}} . \tag{6}
\]

**Split of effort.** The Cauchy–Schwarz inequality applied to the vectors \(a_i/\sqrt{T_i}\) and \(\sqrt{T_i}\) gives, for any number of runs,
\[
\Big(\sum_ia_i\Big)^2=\Big(\sum_i\frac{a_i}{\sqrt{T_i}}\sqrt{T_i}\Big)^2\le\Big(\sum_i\frac{a_i^2}{T_i}\Big)\,T, \tag{7}
\]
with equality when the vectors are parallel, that is \(T_i\propto a_i\). For two runs \(a_1/a_2=|w_1/w_2|\sqrt{\tau_2/\tau_1}=x^{-1}x^{-1/2}\), and \(a_1+a_2=\tau_2^{-1/2}(x^{-1/2}+x)/(1-x)\). Therefore
\[
\frac{T_1}{T_2}=x^{-3/2},\qquad \operatorname{Var}\hat E_0=\frac{C\,F^2}{\tau_2T},\qquad F=\frac{x^{-1/2}+x}{1-x}. \tag{8}
\]

**Ratio of time steps.** Put \(s=\sqrt x\in(0,1)\). Multiplying numerator and denominator by \(s\), and using \(1+s^3=(1+s)(1-s+s^2)\) and \(1-s^2=(1+s)(1-s)\),
\[
F=\frac{1+s^3}{s(1-s^2)}=\frac{1-s+s^2}{s(1-s)}=\frac{1}{s(1-s)}-1 . \tag{9}
\]
Since \(s(1-s)=\tfrac14-(s-\tfrac12)^2\) is largest at \(s=\tfrac12\), the least value is \(F=4-1=3\). Then \(x=\tfrac14\) and \(T_1/T_2=s^{-3}=8\). \(F\) diverges at both ends for different reasons. As \(x\to1\) the two points merge and the weights (5) grow without bound. As \(x\to0\) the weights tend to 1 and 0, but the small-step run covers little imaginary time for its cost.

**Larger time step.** In (8), \(x\) and \(\tau_2\) are independent variables and \(\tau_2\) enters only as \(1/\tau_2\), so \(\tau_2=\tau_{\max}\). Nothing in (A) to (C) limits \(\tau_2\) except the end of the linear range.

At the optimum \(\sigma_1^2=4C/(\tau_{\max}\cdot\tfrac89T)=4.5\,C/(\tau_{\max}T)\) and \(\sigma_2^2=9\,C/(\tau_{\max}T)\), so \(\sigma_1/\sigma_2=1/\sqrt2\). The variance splits as \(\tfrac{16}{9}\cdot4.5+\tfrac19\cdot9=8+1\), in the ratio of the efforts, as \(a_i^2/T_i\propto a_i\propto T_i\) requires. It equals \(\sigma_2^2\): the extrapolated energy has the same error bar as the large-step run. With equal populations the step counts are in ratio 8:1 and the imaginary times \(N_i\tau_i\) in ratio 2:1.

Near the optimum, \(s=\tfrac12+\delta\) gives \(F=1/(\tfrac14-\delta^2)-1=3+16\delta^2+O(\delta^4)\), and \(x=\tfrac14+\delta+\delta^2\), so
\[
\ln F=\ln3+\tfrac{16}{3}\left(x-\tfrac14\right)^2+\dots \tag{10}
\]
Farther away, with the effort split by (8) in each case, \(x=\tfrac12\) has \(s(1-s)=(\sqrt2-1)/2\), \(F=1+2\sqrt2\), \(F^2=9+4\sqrt2=14.657\) and \(T_1/T_2=2.83\). The choice \(x=\tfrac1{10}\) has \(F^2=13.139\) and \(T_1/T_2=31.6\). Relative to the optimum these cost 1.63 and 1.46 times the effort.

## A.4 More than two time steps

Let there be any number of runs at \(\tau_i=s_i^2\tau_{\max}\) with \(0<s_i\le1\), and any weights with \(\sum_iw_i=1\) and \(\sum_iw_is_i^2=0\). A weighted least-squares intercept is one such estimate. By (7),
\[
\operatorname{Var}\hat E_0\ge\frac{C}{\tau_{\max}T}\Big(\sum_i\frac{|w_i|}{s_i}\Big)^2 .
\]
Consider \(\chi(s)=3s-4s^3\), the negative of the third Chebyshev polynomial. Its derivative \(3-12s^2\) vanishes in \([0,1]\) only at \(s=\tfrac12\), and \(\chi(0)=0\), \(\chi(\tfrac12)=1\), \(\chi(1)=-1\). So \(|\chi|\le1\) on \([0,1]\), with equality only at \(s=\tfrac12\) and \(s=1\). The two constraints give \(\sum_iw_i(3-4s_i^2)=3\), and
\[
3=\sum_i\frac{w_i}{s_i}\,\chi(s_i)\le\sum_i\frac{|w_i|}{s_i}. \tag{11}
\]
The variance is therefore at least \(9C/(\tau_{\max}T)\). Equality needs \(w_i\chi(s_i)=|w_i|\) for every run, which forces all nonzero weights to be positive at \(s=\tfrac12\) or negative at \(s=1\). The constraints then fix their totals at \(\tfrac43\) and \(-\tfrac13\). Several runs at the same step, with effort proportional to weight, are equivalent to one run, so the design of A.3 is the only optimum. A third time step raises the variance under (A). Its use is to check (A), which two points cannot do.

## A.5 Departures from the assumptions

**Curvature.** If \(E=E_0+\kappa\tau+\lambda\tau^2\), the weights (5), written as \(\tau_2/(\tau_2-\tau_1)\) and \(-\tau_1/(\tau_2-\tau_1)\), leave
\[
\lambda\,\frac{\tau_2\tau_1^2-\tau_1\tau_2^2}{\tau_2-\tau_1}=-\lambda\tau_1\tau_2 , \tag{12}
\]
which is \(-\lambda\tau_{\max}^2/4\) for the optimal design. A working definition of \(\tau_{\max}\) is that this bias be small against the target error bar, so \(\tau_{\max}\) shrinks as \(T\) grows. This limits the product \(\tau_1\tau_2=x\tau_2^2\) and not \(\tau_2\) alone, so it is a different constraint from (A). At fixed bias \(\tau_2\propto1/s\), and the variance (8) is proportional to \(F^2s\). Its derivative vanishes where \((s+1)(s^2-3s+1)=0\), that is at \(s=(3-\sqrt5)/2\), with \(x=0.146\), \(T_1/T_2=s^{-3}=17.9\), \(F=1+\sqrt5\) and \(F^2s=4\), against \(4.5\) at \(s=\tfrac12\). If the quadratic form holds up to the correspondingly larger \(\tau_2\), the 1:4 design needs \(9/8\) of the least effort among two-step designs with the same curvature bias.

Under (A) to (C), the best unbiased linear extrapolation uses time steps \(\tau_{\max}/4\) and \(\tau_{\max}\) with efforts in ratio 8:1, and the bias left by curvature has been found. What remains is to treat other departures from the assumptions, test the results in a solvable model with a worked example, and set out the practical procedure.
